# Opposite Nitrogen and Aluminium Responses to C/Si in 4H-SiC Epitaxy

**Why does raising the carbon-to-silicon ratio during epitaxy on the Si face of 4H-SiC lower the nitrogen donor density but raise the aluminium acceptor density?**

## The mechanism: two dopants, two competitors

Silicon carbide has two sublattices. Nitrogen is close to carbon in size and occupies carbon sites; aluminium is close to silicon and occupies silicon sites. An arriving nitrogen atom therefore competes with carbon for its place, and an arriving aluminium atom competes with silicon.

Suppose that the silicon supply, both dopant supplies and the temperature are held fixed while more carbon is supplied. More carbon is then left over at the surface, and carbon sites are more often filled by carbon. Nitrogen loses.

The crystal, however, takes up one silicon atom with each carbon atom. Extra carbon speeds up growth, which consumes more of the fixed silicon supply. Less silicon is left over at the surface, and silicon sites are more open to aluminium. The two dopants respond oppositely because their competitors do.

One thing could spoil the second half. Faster growth also spreads the arriving aluminium over more crystal. Whether this dilution or the loss of competing silicon wins has to be calculated.

## Competition for one exposed site

Consider a carbon site at a growing step edge. It is empty, holds carbon or holds nitrogen, with probabilities $\theta_v,\theta_C,\theta_N$. Let $p_C$ and $p_N$ be the pressures at the surface of all gas species carrying one carbon or one nitrogen atom. Atoms attach at rates $k_Cp_C$ and $k_Np_N$ and detach at rates $d_C$ and $d_N$. The next atomic row buries an occupied site at rate $g$, after which a fresh empty site is exposed. In the steady state, gain equals loss for each occupant:

$$k_Np_N\theta_v=(d_N+g)\theta_N,\qquad k_Cp_C\theta_v=(d_C+g)\theta_C .$$

Dividing the first equation by the second removes $\theta_v$. Both occupants are buried at the same rate, so the buried crystal has the composition of the occupied sites. With $x_N$ the fraction of carbon sites holding nitrogen,

$$\frac{x_N}{1-x_N}=\frac{\theta_N}{\theta_C}=K_N\frac{p_N}{p_C},\qquad K_N=\frac{k_N}{k_C}\,\frac{d_C+g}{d_N+g}.$$

Doping is dilute, so $1-x_N\approx1$. The same argument on the silicon sublattice gives the second law:

$$x_N=K_N\frac{p_N}{p_C},\qquad x_{Al}=K_{Al}\frac{p_{Al}}{p_{Si}} .\tag{1}$$

The selectivities $K_N$ and $K_{Al}$ say how readily the surface accepts each dopant relative to its host atom. If exchange with the gas is fast compared with burial, $g\ll d_C,d_N$, then $K_N\to k_Nd_C/(k_Cd_N)$, which depends on temperature but not on growth rate. If exchange is slow, $K_N\to k_N/k_C$: detachment no longer sorts the atoms. Below, $K_N$ and $K_{Al}$ are taken as constants, as they are in either limit at fixed temperature.

## What the supplied ratio does at the surface

Equation (1) contains pressures at the surface, whereas the grower sets the supplied pressures, marked here by a subscript 0. The supplied ratio, counted in atoms, is $r=p_{C0}/p_{Si0}$. Transport through the gas brings each species to the surface with a velocity $h$, so its net flux is proportional to $h(p_0-p)$. I write the growth flux $R$ in the same units, pressure times velocity; division by $k_BT$ turns it into atoms per area and time.

Steady growth removes silicon and carbon in equal numbers. For the surface reaction I assume the simplest reversible law, with rate constant $k$ and equilibrium product $K$:

$$R=h_{Si}(p_{Si0}-p_{Si})=h_C(p_{C0}-p_C)=k(p_{Si}p_C-K).\tag{2}$$

The last equality can be written as

$$p_{Si}\,p_C=K+\frac Rk .\tag{3}$$

This is the link between the sublattices. Near equilibrium the product is fixed by $K$, and a rise of $p_C$ by some factor lowers $p_{Si}$ by the same factor. In chemical terms, the carbon and silicon chemical potentials then have a fixed sum. Away from equilibrium the product also rises with the growth rate, and the compensation is incomplete. The example below lies in this range, with a product about 6.5 to 10 times $K$.

To find the direction of change without this approximation, equate the silicon flux to the reaction rate and collect $p_{Si}$:

$$h_{Si}p_{Si0}+kK=p_{Si}(h_{Si}+kp_C)
\;\Rightarrow\;
p_{Si}=\frac{h_{Si}p_{Si0}+kK}{h_{Si}+kp_C}.$$

At fixed silicon supply the numerator is constant, so

$$\frac{dp_{Si}}{dp_C}=-\frac{k\,p_{Si}}{h_{Si}+kp_C}<0,
\qquad
\frac{dR}{dp_C}=-h_{Si}\frac{dp_{Si}}{dp_C}=\frac{h_{Si}k\,p_{Si}}{h_{Si}+kp_C}>0 .$$

The carbon balance reads $p_{C0}=p_C+R/h_C$. Its derivative is

$$\frac{dp_{C0}}{dp_C}=1+\frac{h_{Si}}{h_C}\,\frac{k\,p_{Si}}{h_{Si}+kp_C}>0 .\tag{4}$$

More supplied carbon thus means more leftover carbon, less leftover silicon and faster growth, for any positive values of the constants.

To obtain the pressures themselves, put $s=h_{Si}/h_C$ and $D=p_{C0}-s\,p_{Si0}$. Equality of the two transport fluxes gives $p_C=s\,p_{Si}+D$, and inserting this in the reaction law gives

$$ks\,p_{Si}^2+(kD+h_{Si})\,p_{Si}-(h_{Si}p_{Si0}+kK)=0 .\tag{5}$$

The product of the roots is negative, so there is one positive root.

## The dopant formulas and the condition on aluminium

Dopants must also be delivered. Nitrogen enters the crystal with flux $Rx_N$, which transport has to supply: $Rx_N=h_N(p_{N0}-p_N)$. Equation (1) gives $p_N=x_Np_C/K_N$. Substituting this and collecting $x_N$, and doing the same for aluminium,

$$x_N=\frac{h_Np_{N0}}{R+h_Np_C/K_N},\qquad
x_{Al}=\frac{h_{Al}p_{Al0}}{R+h_{Al}p_{Si}/K_{Al}} .\tag{6}$$

In each denominator the first term is dilution by growth and the second is competition with the host atom.

For nitrogen, both terms increase with carbon supply. Its fraction therefore falls without further condition within this model.

For aluminium, $R$ increases while $p_{Si}$ decreases. The silicon balance settles the contest. Inserting $R=h_{Si}(p_{Si0}-p_{Si})$ gives

$$x_{Al}=\frac{h_{Al}p_{Al0}}{h_{Si}p_{Si0}+p_{Si}\left(h_{Al}/K_{Al}-h_{Si}\right)} .\tag{7}$$

Only $p_{Si}$ changes, and it falls. The denominator falls with it if the bracket is positive. Aluminium thus rises if and only if

$$\frac{h_{Al}}{K_{Al}}>h_{Si}.$$

For equal transport velocities this means $K_{Al}<1$: the surface must accept aluminium less readily than silicon. A larger share of the aluminium than of the silicon then returns to the gas, and this reserve can enter when silicon becomes scarce. If $K_{Al}=1$ and the velocities are equal, $x_{Al}=p_{Al0}/p_{Si0}$ whatever the carbon supply.

**Changing the ratio from the other side.** One may instead raise $r$ by reducing silicon at fixed carbon supply. Equations (2) are symmetric under exchange of the labels Si and C, so the results above carry over with the labels exchanged. Less supplied silicon gives lower $p_{Si}$, higher $p_C$ and slower growth. Both terms in the aluminium denominator now fall, and aluminium rises without further condition. For nitrogen, $R=h_C(p_{C0}-p_C)$ gives the denominator

$$h_Cp_{C0}+p_C\left(h_N/K_N-h_C\right),$$

so nitrogen falls if and only if $h_N/K_N>h_C$. The usual pair of opposite trends appears in both sweeps when both dopants are poorly accepted.

These signs were tested by solving equations (2) numerically for 578 random parameter sets with unequal transport velocities, leaving out sets within about 5% of a threshold. Raising carbon by 5% lowered nitrogen in every case; aluminium rose in 384 and fell in 194, as its condition predicted. Lowering silicon by 5% raised aluminium in every case; nitrogen fell in 375 and rose in 203, again as predicted.

## Why the Si face matters

On a flat Si face, an atom arriving at a carbon site has one bond to the crystal below; on a flat C face it has three. Counting neighbours in a constructed 4H lattice confirms this. At a step edge, where some neighbours are missing or lie to the side, the counts differ, so they are only a hint. With one bond, detachment before burial could be easier. The surface could then reject nitrogen, provided that nitrogen detaches more readily than carbon. With three, atoms may be buried before they are sorted.

If nitrogen and carbon also attach equally readily, capture is unselective and $K_N=1$. With equal transport, equation (6) then gives

$$x_N=\frac{hp_{N0}}{h(p_{C0}-p_C)+hp_C}=\frac{p_{N0}}{p_{C0}} .$$

Nitrogen then falls merely as $1/r$ at fixed silicon supply. This suggests why its response could be weaker on the C face. It remains a conjecture: bond counts are not binding energies, and host and dopant have the same count on a given face. Nor does the argument predict how aluminium behaves on the C face.

## A layer grown at 1600 °C

Take a hot-wall reactor at 1873 K with $p_{Si0}=0.010$ Torr and, for simplicity, $h=100$ cm/s for every species. The other round parameters are $k=10^5$ cm/(s Torr), $K=10^{-6}$ Torr², $K_N=0.01$ and $K_{Al}=0.05$. Nitrogen and aluminium are both present, with fixed supplies of $10^{-7}$ and $10^{-8}$ Torr. These are pressures of active species, not of the inlet dopant gases.

At $r=1$, equal velocities give $D=0$, hence $p_C=p_{Si}$. With pressures in Torr, equation (5) becomes

$$10^5p_{Si}^2+100\,p_{Si}-1.1=0,$$

$$p_{Si}=\frac{-100+\sqrt{100^2+4\times10^5\times1.1}}{2\times10^5}=2.85\times10^{-3}\ \text{Torr}.$$

The growth flux is $R=100\,(0.010-0.00285)=0.715$ Torr cm/s. Dividing by $k_BT$ and by the density of sites on one sublattice, $4.83\times10^{22}$ cm⁻³, converts 1 Torr cm/s to 3.84 µm/h. The layer thus grows at 2.75 µm/h. Equation (6) gives

$$x_N=\frac{100\times10^{-7}}{0.715+100\times0.00285/0.01}=3.42\times10^{-7},$$

$$x_{Al}=\frac{100\times10^{-8}}{0.715+100\times0.00285/0.05}=1.56\times10^{-7}.$$

Multiplied by the site density, these are $1.65\times10^{16}$ cm⁻³ of nitrogen and $7.5\times10^{15}$ cm⁻³ of aluminium. Repeating the calculation at other carbon supplies gives:

| C/Si | $p_{Si}$ (mTorr) | $p_C$ (mTorr) | N (cm⁻³) | Al (cm⁻³) |
|---|---|---|---|---|
| 0.7 | 4.46 | 1.46 | $3.2\times10^{16}$ | $5.1\times10^{15}$ |
| 1.0 | 2.85 | 2.85 | $1.65\times10^{16}$ | $7.5\times10^{15}$ |
| 1.8 | 1.09 | 9.09 | $5.3\times10^{15}$ | $1.57\times10^{16}$ |

From $r=0.7$ to 1.8, nitrogen falls by a factor of 6.0 and aluminium rises by 3.1. The layer changes from n-type to p-type at $r\approx1.27$, where the two densities are equal.

**Why nitrogen changes more than the ratio.** The supplied ratio rises by a factor of 2.6, but leftover carbon rises by 6.2. Nitrogen competes with what growth has not consumed. Near $r=1$ most supplied carbon enters the crystal, but with silicon supply fixed, growth rises by a smaller percentage than the carbon supply. The remainder must therefore rise by a larger percentage. The local logarithmic slope of nitrogen against $r$ is $-1.98$ there, about twice as steep as $1/r$. This value assumes that the leftover carbon stays in one-carbon molecules; the limits below say what changes if it does not.

**Why aluminium changes less.** Two effects act. First, growth speeds up, so by equation (3) the product $p_{Si}p_C$ rises by a factor of 1.52. Leftover silicon therefore falls by $6.21/1.52=4.09$, not by 6.21. Second, aluminium becomes depleted: at $r=1.8$ the crystal captures 29% of the aluminium that full transport could deliver, against 1% for nitrogen. The growth term in equation (6) is then no longer small, and the rise is 3.1 instead of 4.1.

For still higher carbon supply, $p_{Si}\to0$ and equation (7) tends to $x_{Al}=h_{Al}p_{Al0}/(h_{Si}p_{Si0})$. Here this is $10^{-6}$, or $4.8\times10^{16}$ cm⁻³. Aluminium saturates because all that can arrive is captured, whereas nitrogen continues to fall as carbon accumulates. This is a limit of the equations, since a real surface would eventually deposit excess carbon.

**Is the sublattice really responsible?** In the model one can move nitrogen to the silicon sublattice while keeping its supply and the value 0.01 of its selectivity. Its density then rises by a factor of 3.8 over the same range instead of falling by 6.0. With these parameters, changing only the competitor reverses the direction.

## Limits of the example and the real reactor

The temperature, the hydrogen-based hot-wall setting and a growth rate of a few µm/h belong to a familiar regime of SiC epitaxy, although many present processes grow considerably faster. The opposite trends on the Si face are well established in practice. The selectivities and active dopant pressures are chosen values, so the factors 6.0 and 3.1 and the turnover ratio are results of this example, not predictions for a particular reactor. Growers usually add one dopant intentionally and regard the other as background; both are included here to show the turnover.

**Transport and gas chemistry.** Equal transport is the assumption most directly exposed to reactor design. If carbon arrives with a velocity 20% below that of silicon, the turnover moves from $r=1.27$ to 1.47, an increase of 16%. An inlet ratio should therefore not be carried from one reactor to another without calibration. Gas chemistry can also break the assumption of fixed active dopant supply. Carbon can, for example, bind nitrogen as HCN; that effect is not estimated here. The equations also let one pressure $p_C$ count carbon atoms and drive attachment, which holds only for one-carbon molecules such as CH₄. In equilibrium at 1873 K this is a fair picture near 1 atm of hydrogen, but near 0.1 atm roughly two thirds of the carbon is in C₂H₂. The carbon activity then grows more slowly than the leftover carbon, as its square root in the pure C₂H₂ limit. The directions of both trends remain, but they weaken: with the state at $r=1$ kept the same, the slope of nitrogen becomes about $-1.4$, and the factors 6.0 and 3.1 become about 3.4 and 2.2.

**Condensation.** At low $r$, silicon may condense into droplets. A rough saturation pressure at 1873 K is 4.7 mTorr. If all silicon-bearing gas at the surface were elemental silicon, the example would reach this at $r\approx0.66$, near the lower end of the range shown. This ratio is sensitive to the saturation pressure used, so it marks the bound only roughly. The equations should not be continued to lower ratios. The supplied 10 mTorr itself exceeds the saturation pressure, so the example also assumes that enough of the silicon farther from the surface is bound in other molecules, or that it reaches the surface before droplets form in the gas. The onset of carbon deposition at high $r$ is not calculated. It may lie within the range shown, so the row at $r=1.8$ assumes that the excess carbon stays in the gas.

**Charge.** A donor gives its electron to the crystal at the growth temperature. If the crystal already has more electrons $n$ than the intrinsic density $n_i$, the Fermi level is higher and adding an ionized donor costs more energy. For non-degenerate carriers its equilibrium density is multiplied by $n_i/n$, and that of an ionized acceptor by $n/n_i$. With a rough gap of 2.55 eV and density-of-states masses of 0.77 and 1.0 electron masses, $n_i\approx1.2\times10^{17}$ cm⁻³, above all the dopant densities here; a heavier hole mass or a smaller gap would raise it and shrink the corrections below. At $r=0.7$ the uncorrected densities give $n/n_i\approx1.12$, so nitrogen would be lowered by roughly 10%. At $r=1.8$ the hole density exceeds $n_i$ by about 4%, which lowers aluminium by about 3%, since part of it is limited by supply. These first estimates use bulk charge neutrality; a charged surface could differ. Both corrections are small beside the calculated trends.

**Time for exchange.** On a surface cut 4° off axis, at $r=1.8$, each step advances by about 51 atomic rows per second if the rows are 0.27 nm apart, as for a cut toward $[1\bar100]$; for the usual cut toward $[11\bar20]$ the spacing is 0.154 nm, the rate about 88 per second and the bound below about 0.1 eV lower. For detachment to be ten times faster, with an assumed attempt rate of $10^{13}$ s⁻¹, the barrier must satisfy

$$E<k_BT\ln\frac{10^{13}}{10\times51}=3.8\ \text{eV}.$$

With a somewhat higher barrier or much faster growth, $K_N$ depends on the burial rate, until in the slow-exchange limit it settles at $k_N/k_C$. If nitrogen detaches faster than carbon, $d_N>d_C$, faster burial raises $K_N$, which weakens the fall of nitrogen with carbon supply and for some parameters can reverse it.

Fast exchange on both sublattices contains a further assumption. Suppose that growth were only the alternating attachment of single carbon and silicon atoms, each burying the other. With $g_C$ and $g_{Si}$ the rates of lasting burial of the two hosts, $(1+g_C/d_C)(1+g_{Si}/d_{Si})$ would then equal $p_{Si}p_C/K$, here 6.5 to 10, so the ratios $g_C/d_C$ and $g_{Si}/d_{Si}$ could not both be small. A slower step, such as the completion of a row, must therefore limit growth.

**Dopants are not carriers.** At $r=1.8$ the aluminium density exceeds the nitrogen density by $1.05\times10^{16}$ cm⁻³. At 300 K, with a rough aluminium level 0.20 eV above the valence band and a hole density-of-states mass of one electron mass, the hole density is about $2.7\times10^{15}$ cm⁻³, roughly a quarter of that difference; a mass of 2 to 2.7, as some sources give, raises the share to about half. An electrical measurement of free holes therefore does not directly give the incorporated aluminium. Acceptors passivated by hydrogen would reduce the hole density further and are not included.

The practical rule follows with its conditions. On the Si face, with fast exchange and dopants that are poorly accepted by the surface, a higher C/Si ratio suppresses background nitrogen and assists aluminium doping; a lower ratio does the reverse. The usable range is bounded by silicon condensation on one side and excess carbon on the other. The remaining intermediate values are in the numerical output.

## Numbers as computed

```
growth temperature 1873 K, kT 0.1614 eV
transport velocity h, all species 100 cm/s
silicon supply 0.010 Torr
growth rate constant k 1.0e+05 cm/(s Torr)
equilibrium product K 1.0e-06 Torr^2
N supply 1.0e-07 Torr, Al supply 1.0e-08 Torr
selectivities K_N 0.01, K_Al 0.05
lattice a 0.308 nm, c 1.008 nm
sites per sublattice 4.830e+22 cm^-3
growth rate per Torr cm/s 3.842 um/h
C/Si | um/h | p_Si, p_C mTorr | N, Al cm^-3
0.70 | 2.13 | 4.464, 1.464 | 3.18e+16, 5.09e+15
0.85 | 2.47 | 3.576, 2.076 | 2.26e+16, 6.20e+15
1.00 | 2.75 | 2.854, 2.854 | 1.65e+16, 7.52e+15
1.20 | 3.02 | 2.140, 4.140 | 1.14e+16, 9.53e+15
1.50 | 3.28 | 1.472, 6.472 | 7.37e+15, 1.27e+16
1.80 | 3.42 | 1.090, 9.090 | 5.26e+15, 1.57e+16
N falls by factor 6.04 from 0.7 to 1.8
Al rises by factor 3.09 from 0.7 to 1.8
p_C rises by factor 6.21
p_Si falls by factor 4.09
p_Si*p_C changes by factor 1.52
log slope of N at C/Si=1: -1.98
log slope of Al at C/Si=1: 1.26
captured share at 1.8: N 0.0097, Al 0.290
n-to-p turnover at C/Si 1.268
etch rate without supply 0.237 um/h
K_N=1: N falls by factor 2.57
K_Al=1: Al changes by factor 1.00
N put on Si sites: changes by factor 3.83
Si face, bonds below: C site 1, Si site 3
C face, bonds below: C site 3, Si site 1
random cases 578
carbon sweep: Al up 384, down 194
silicon sweep: N down 375, up 203
rough gap at growth 2.55 eV, n_i 1.2e+17 cm^-3
Fermi factor n/n_i at 0.7: 1.12
Fermi factor p/n_i at 1.8: 1.04
turnover if h_C = 0.8 h_Si: 1.469
rough Si saturation pressure 4.7 mTorr
p_Si reaches it at C/Si 0.66
step rows at 4 deg offcut, C/Si 1.8: 51 per s
exchange 10x faster if barrier < 3.83 eV
  (attempt rate taken as 1e13 per s)
rough Al level 0.20 eV; at 300 K, C/Si 1.8:
  net acceptors 1.05e+16, holes 2.68e+15 cm^-3
```
